# Why Apparent Electron and Hole Barriers Sum to Less Than the Gap: verification in Python

```python
# Result under test: for one interface whose local electron barrier phi_n is
# Gaussian over the area (mean m, standard deviation sigma) and whose local hole
# barrier is gap - phi_n everywhere, the apparent thermionic barriers obey
#     phi_n_app + phi_p_app = gap - sigma^2/(kT).
# Apparent barrier: kT*ln(A*T^2/J_s), J_s = area-averaged saturation current
# density, A = true Richardson constant. Energies in eV, temperatures in K.
# Example: nickel on n- and p-type 4H-SiC, rough typical parameters.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, dblquad
from scipy.stats import norm

GAP300, GAP_SLOPE = 3.26, -3.0e-4      # eV, eV/K
MEAN_N, SIGMA = 1.70, 0.07             # eV
MASS_N, MASS_P = 1.2, 0.8              # emission masses, all valleys/bands
EPS_R, DOPING = 9.7, 1e16              # -, cm^-3
FERMI_DEPTH, BIAS = 0.20, 0.80         # eV from majority band edge, V
DOS = 2e19                             # cm^-3, either band
MOB = {"n": 800.0, "p": 100.0}         # cm^2/Vs
TUNNEL_MASS = 0.4
PATCH_R, CONTACT_R = 500.0, 150e3      # nm
LIFETIME, LAYER = 1e-7, 1e-3           # s, cm
BREAKDOWN = 2.0                        # MV/cm


def kt(T):
    return c.k * T / c.e


def gap(T):
    return GAP300 + GAP_SLOPE * (T - 300.0)


def richardson(mass):                  # A cm^-2 K^-2
    return 4 * np.pi * c.e * mass * c.m_e * c.k**2 / c.h**3 / 1e4


A = {"n": richardson(MASS_N), "p": richardson(MASS_P)}

# Explicit area distribution of local barriers
dev = np.linspace(-14, 14, 5601)
weight = np.exp(-dev**2 / 2)
weight /= weight.sum()
local_n = MEAN_N + SIGMA * dev


def saturation(T):
    local_p = gap(T) - local_n
    return {"n": A["n"] * T**2 * np.sum(weight * np.exp(-local_n / kt(T))),
            "p": A["p"] * T**2 * np.sum(weight * np.exp(-local_p / kt(T)))}


def apparent(T):
    J = saturation(T)
    return {s: kt(T) * np.log(A[s] * T**2 / J[s]) for s in "np"}


T0 = 300.0
k0 = kt(T0)
s0 = SIGMA / k0
shift = SIGMA**2 / k0

# Local emission law from the momentum integral with Fermi statistics
x0 = 1.2 / k0
integral = dblquad(lambda uz, ut: 2 * np.pi * ut * uz
                   / (np.exp(-x0) + np.exp(uz**2 + ut**2)), 0, 6, 0, 6)[0]
mass = MASS_N * c.m_e
flux = (2 * c.e / c.h**3 * (2 * mass * c.k * T0)**1.5
        * np.sqrt(2 * c.k * T0 / mass) * integral / 1e4)
assert abs(flux / (A["n"] * T0**2) - 1) < 1e-6

print(f"Mean electron barrier: {MEAN_N:.2f} eV")
print(f"Mean hole barrier, 300 K: {gap(T0) - MEAN_N:.2f} eV")
print(f"Barrier standard deviation: {SIGMA:.3f} eV")
print(f"Gap slope: {GAP_SLOPE:.1e} eV/K")
print(f"Thermal energy, 300 K: {k0:.5f} eV")
print(f"sigma/kT, 300 K: {s0:.3f}")
print(f"Richardson constant n, p: {A['n']:.1f}, {A['p']:.1f} A/cm2K2")

# Main result and the separate barriers at three temperatures
for T in (300.0, 400.0, 500.0):
    ap = apparent(T)
    total = ap["n"] + ap["p"]
    assert abs(ap["n"] - (MEAN_N - SIGMA**2 / (2 * kt(T)))) < 1e-9
    assert abs(ap["p"] - (gap(T) - MEAN_N - SIGMA**2 / (2 * kt(T)))) < 1e-9
    assert abs(total - (gap(T) - SIGMA**2 / kt(T))) < 1e-9
    print(f"{T:.0f} K: gap {gap(T):.3f}, apparent n {ap['n']:.4f}, "
          f"p {ap['p']:.4f} eV")
    print(f"{T:.0f} K: sum {total:.4f}, deficit {gap(T) - total:.4f} eV")

# Which patches carry the current
share_n = weight * np.exp(-local_n / k0)
share_p = weight * np.exp(local_n / k0)
centre_n = np.sum(share_n * local_n) / share_n.sum()
centre_p = np.sum(share_p * local_n) / share_p.sum()
assert abs(centre_n - (MEAN_N - shift)) < 1e-9
assert abs(centre_p - (MEAN_N + shift)) < 1e-9
low = local_n < centre_n
half = share_n[low].sum() / share_n.sum()
assert abs(half - 0.5) < 5e-3          # grid step limits the cut position
print(f"Electron current centred at phi_n = {centre_n:.4f} eV")
print(f"Hole current centred at phi_n = {centre_p:.4f} eV")
print(f"Area carrying half the electron current: {100*norm.cdf(-s0):.2f} %")

# Tangents of the Richardson plots, by finite differences
beta = 1 / k0
step = 1e-4 * beta


def log_plot(b, side):
    T = c.e / (c.k * b)
    return np.log(saturation(T)[side] / T**2)


slope = {s: -(log_plot(beta + step, s) - log_plot(beta - step, s)) / (2 * step)
         for s in "np"}
assert abs(slope["n"] + slope["p"]
           - (gap(T0) - T0 * GAP_SLOPE - 2 * shift)) < 1e-6
A_tangent = np.exp(log_plot(beta, "n") + slope["n"] * beta)
assert abs(A_tangent / (A["n"] * np.exp(-s0**2 / 2)) - 1) < 1e-4
print(f"Richardson slope energies n, p: {slope['n']:.4f}, {slope['p']:.4f} eV")
print(f"Sum of slope energies: {slope['n'] + slope['p']:.4f} eV")
print(f"Linearly extrapolated gap: {gap(T0) - T0*GAP_SLOPE:.3f} eV")
print(f"Tangent Richardson constant n: {A_tangent:.2f} A/cm2K2")


# Other distributions: deficit in units of kT from an explicit sum
def deficit(x, p):
    return np.log(np.sum(p * np.exp(-x))) + np.log(np.sum(p * np.exp(x)))


x, p = np.array([0.0, 0.5]), np.array([0.1, 0.9])
d = x - np.sum(p * x)
k2 = np.sum(p * d**2)
k4 = np.sum(p * d**4) - 3 * k2**2
assert abs(deficit(x, p) - k2 - k4 / 12) < 1e-5
assert abs(deficit(x, p) - k2) > 1e-4  # the fourth cumulant is really needed
rng = np.random.default_rng(7)
for _ in range(200):
    assert deficit(rng.uniform(-5, 5, 6), rng.dirichlet(np.ones(6))) > 0
two_level = k0 * deficit(np.array([-s0, s0]), np.array([0.5, 0.5]))
assert abs(two_level - 2 * k0 * np.log(np.cosh(s0))) < 1e-12
print(f"Deficit, two equal levels, same sigma: {two_level:.4f} eV")

# Gaussian cut off at a finite number of standard deviations
for cut in (3.0, 4.0):
    top = quad(lambda t: np.exp(-s0 * t) * norm.pdf(t), -cut, cut)[0]
    area = quad(norm.pdf, -cut, cut)[0]
    direct = 2 * k0 * np.log(top / area)
    inside = norm.cdf(cut + s0) - norm.cdf(s0 - cut)
    closed = shift + 2 * k0 * np.log(inside / (2 * norm.cdf(cut) - 1))
    assert abs(direct - closed) < 1e-8
    print(f"Deficit, Gaussian cut at {cut:.0f} sigma: {direct:.4f} eV")

# Random contacts with a finite number of patches
patches = int(round((CONTACT_R / PATCH_R)**2))
sample = []
for _ in range(200):
    e = np.exp(s0 * rng.standard_normal(patches))
    sample.append(k0 * (np.log(e.mean()) + np.log((1 / e).mean())))
q10, q50, q90 = np.percentile(sample, [10, 50, 90])
assert abs(q50 - shift) < 5e-3         # rare deepest patches are undersampled
print(f"Contact radius {CONTACT_R/1e3:.0f} um, patch radius {PATCH_R:.0f} nm")
print(f"Patches per contact: {patches}")
print(f"Random contacts, median deficit: {q50:.4f} eV")
print(f"Random contacts, 10-90 % range: {q10:.4f} to {q90:.4f} eV")

# Neglected effects at forward bias, 300 K, each estimated on its own.
# Tunnelling and diffusion use the bare barrier, without image-force rounding,
# so their values cannot simply be added to the image lowering.
eps = EPS_R * c.epsilon_0
N = DOPING * 1e6
print(f"Doping {DOPING:.0e} cm-3, forward bias {BIAS:.2f} V")


def width(U):                          # depletion width in m, bending U in eV
    return np.sqrt(2 * eps * U / (c.e * N))


# Potential of a disc patch on its axis, and of a half-plane near its edge
disc = quad(lambda r: r / (r**2 + 0.49)**1.5, 0, 1)[0] * 0.7
assert abs(disc - (1 - 0.7 / np.sqrt(0.49 + 1))) < 1e-9
edge = quad(lambda r: 1 / (r**2 + 1e-6) / np.pi, 1, np.inf)[0]
assert abs(edge - 1 / np.pi) < 1e-5


def saddle_rise(U, R):                 # extra barrier above the patch value
    W = width(U)
    z = np.linspace(0, W, 40001)
    f = U * (1 - z / W)**2 + shift * z / np.sqrt(z**2 + R**2)
    return f.max() - f[0]


J0 = saturation(T0)
image_sum = tunnel_sum = diffusion_sum = 0.0
for side, mean in (("n", MEAN_N), ("p", gap(T0) - MEAN_N)):
    U_mean = mean - FERMI_DEPTH - BIAS
    U = U_mean - shift                 # bending in the patches that conduct
    W = width(U)
    field = 2 * U / W
    image = np.sqrt(c.e * field / (4 * np.pi * eps))
    z = np.linspace(1e-10, 6e-8, 200001)
    peak = np.max(-c.e / (16 * np.pi * eps * z) - field * z)
    assert abs(peak + image) < 1e-6

    def tunnel_integrand(depth):       # WKB at energy "depth" below the top
        E = U - depth
        zt = W * (1 - np.sqrt(E / U))
        act = quad(lambda y: np.sqrt(max(U * (1 - y * zt / W)**2 - E, 0.0)),
                   0, 1)[0] * zt
        G = 2 * np.sqrt(2 * TUNNEL_MASS * c.m_e * c.e) * act / c.hbar
        return np.exp(depth / k0 - G) / k0

    tunnel = k0 * np.log(1 + quad(tunnel_integrand, 0, min(U, 12 * k0))[0])
    v_emit = A[side] * T0**2 / (c.e * DOS)
    layer = quad(lambda y: np.exp((U * (1 - y)**2 - U) / k0), 0, 1)[0]
    v_diff = MOB[side] * k0 / (layer * W * 100)
    diffusion = k0 * np.log(1 + v_emit / v_diff)
    image_sum += image
    tunnel_sum += tunnel
    diffusion_sum += diffusion
    R_min = width(U_mean) * shift / (2 * U_mean)
    assert saddle_rise(U_mean, 1.1 * R_min) == 0
    assert saddle_rise(U_mean, 0.9 * R_min) > 0
    rim = 2 * R_min / np.pi / (PATCH_R * 1e-9)
    J = J0[side] * np.exp(BIAS / k0)
    n_i = DOS * np.exp(-gap(T0) / (2 * k0))
    J_rec = (c.e * n_i * width(U_mean) * 100 / (2 * LIFETIME)
             * np.exp(BIAS / (2 * k0)))
    drop = J * LAYER / (c.e * MOB[side] * DOPING)
    print(f"{side}: mean bending {U_mean:.3f} eV, "
          f"width {width(U_mean)*1e9:.0f} nm")
    print(f"{side}: conducting-patch field {field/1e8:.4f} MV/cm, "
          f"{100*field/1e8/BREAKDOWN:.1f} % of breakdown")
    print(f"{side}: image lowering {1e3*image:.1f} meV, "
          f"WKB tunnelling {1e3*tunnel:.1f} meV")
    print(f"{side}: diffusion raises barrier by {1e3*diffusion:.1f} meV")
    print(f"{side}: least unpinched patch radius {R_min*1e9:.1f} nm, "
          f"pinched rim {100*rim:.1f} %")
    print(f"{side}: barrier rise of 20 nm patch "
          f"{1e3*saddle_rise(U_mean, 20e-9):.1f} meV")
    print(f"{side}: current density {J:.2e} A/cm2, "
          f"recombination {J_rec:.1e} A/cm2")
    print(f"{side}: series voltage drop {drop:.1e} V")

print(f"Image lowering, both sides: {image_sum:.4f} eV")
print(f"Tunnelling, bare barrier, both sides: {tunnel_sum:.4f} eV")
print(f"Diffusion, bare barrier, both sides (opposite sign): {diffusion_sum:.4f} eV")
print(f"Sigma inferred if image lowering ignored: "
      f"{np.sqrt(k0*(shift + image_sum)):.4f} eV")
print(f"Barrier error for factor 2 in A: {1e3*k0*np.log(2):.1f} meV")
print(f"Bulk degeneracy factor exp(-depth/kT): {np.exp(-FERMI_DEPTH/k0):.1e}")
print("PASS")
```

Printed output:

```
Mean electron barrier: 1.70 eV
Mean hole barrier, 300 K: 1.56 eV
Barrier standard deviation: 0.070 eV
Gap slope: -3.0e-04 eV/K
Thermal energy, 300 K: 0.02585 eV
sigma/kT, 300 K: 2.708
Richardson constant n, p: 144.2, 96.1 A/cm2K2
300 K: gap 3.260, apparent n 1.6052, p 1.4652 eV
300 K: sum 3.0705, deficit 0.1895 eV
400 K: gap 3.230, apparent n 1.6289, p 1.4589 eV
400 K: sum 3.0878, deficit 0.1422 eV
500 K: gap 3.200, apparent n 1.6431, p 1.4431 eV
500 K: sum 3.0863, deficit 0.1137 eV
Electron current centred at phi_n = 1.5105 eV
Hole current centred at phi_n = 1.8895 eV
Area carrying half the electron current: 0.34 %
Richardson slope energies n, p: 1.5105, 1.4605 eV
Sum of slope energies: 2.9709 eV
Linearly extrapolated gap: 3.350 eV
Tangent Richardson constant n: 3.69 A/cm2K2
Deficit, two equal levels, same sigma: 0.1044 eV
Deficit, Gaussian cut at 3 sigma: 0.1645 eV
Deficit, Gaussian cut at 4 sigma: 0.1842 eV
Contact radius 150 um, patch radius 500 nm
Patches per contact: 90000
Random contacts, median deficit: 0.1884 eV
Random contacts, 10-90 % range: 0.1848 to 0.1934 eV
Doping 1e+16 cm-3, forward bias 0.80 V
n: mean bending 0.700 eV, width 274 nm
n: conducting-patch field 0.0436 MV/cm, 2.2 % of breakdown
n: image lowering 25.5 meV, WKB tunnelling 9.8 meV
n: diffusion raises barrier by 2.9 meV
n: least unpinched patch radius 37.1 nm, pinched rim 4.7 %
n: barrier rise of 20 nm patch 39.2 meV
n: current density 3.85e-07 A/cm2, recombination 9.5e-19 A/cm2
n: series voltage drop 3.0e-10 V
p: mean bending 0.560 eV, width 245 nm
p: conducting-patch field 0.0372 MV/cm, 1.9 % of breakdown
p: image lowering 23.5 meV, WKB tunnelling 8.8 meV
p: diffusion raises barrier by 14.5 meV
p: least unpinched patch radius 41.5 nm, pinched rim 5.3 %
p: barrier rise of 20 nm patch 47.8 meV
p: current density 5.78e-05 A/cm2, recombination 8.5e-19 A/cm2
p: series voltage drop 3.6e-07 V
Image lowering, both sides: 0.0489 eV
Tunnelling, bare barrier, both sides: 0.0186 eV
Diffusion, bare barrier, both sides (opposite sign): 0.0175 eV
Sigma inferred if image lowering ignored: 0.0785 eV
Barrier error for factor 2 in A: 17.9 meV
Bulk degeneracy factor exp(-depth/kT): 4.4e-04
PASS
```
